**Class-F efficiency with a maximally flat third-harmonic voltage**

The program tests the drain efficiency 9π/32 = 88.36 % for a half-sine drain current `i` and a drain voltage `v = v_dc - v1 cos(theta) + v3 cos(3 theta)` that is maximally flat at its zero. Here `theta` is the phase of the fundamental, `phi` the half conduction angle, and `r2` and `r3` the load resistances at the second and third harmonics. It asserts the flatness conditions symbolically and compares the efficiency found from the averaged transistor heat with the closed form. A linear program and a separate minimization assert that the best third-harmonic voltage has V1/Vdc = 2/√3 and V3/V1 = 1/6, which gives 90.69 %. Waveform averages at five conduction angles assert the size and sign of the third-harmonic current, and three angles approaching 90 degrees show the efficiency tending to the ideal value as the required `r3` grows. With the flat shape V3/V1 = 1/9 kept, a direct search for the largest swing above the knee asserts the formula with on-resistance and second-harmonic resistance. For the 28 V, 2 GHz example the output shows 88.36 % in the ideal case, 78.75 % with the hot knee, `r2` and a fundamental load lowered to suit the smaller swing, and a power-added efficiency of 71.00 % after network loss and drive power.

## Check in Python

```python
# Result under test: a class-F amplifier with half-sine drain current and a
# maximally flat drain voltage containing only a third harmonic has drain
# efficiency 9*pi/32, in the limit of zero knee voltage and lossless network.
# Symbols: theta = phase of the fundamental; i = drain current, peak i_peak;
# v = v_dc - v1*cos(theta) + v3*cos(3 theta) = drain voltage;
# phi = half conduction angle; r1, r2, r3 = load resistance at each harmonic.
import numpy as np
import sympy as sp
from scipy.optimize import brentq, linprog, minimize_scalar

n_grid = 2**16
theta = 2*np.pi*np.arange(n_grid)/n_grid - np.pi


def harmonic(wave, n):
    """Cosine amplitude of harmonic n, from its defining average."""
    return 2*np.mean(wave*np.cos(n*theta))


def truncated_cosine(phi, peak):
    return peak*np.maximum(np.cos(theta) - np.cos(phi), 0)/(1 - np.cos(phi))


def third_harmonic_formula(phi, peak):
    return (2*peak*np.sin(phi)**3*np.cos(phi)
            / (3*np.pi*(1 - np.cos(phi))))


def current_ratio_formula(phi):
    return ((phi - np.sin(phi)*np.cos(phi))
            / (np.sin(phi) - phi*np.cos(phi)))


# Rough typical inputs for a wide-gap transistor amplifier of about 10 W
v_dc = 28.0            # V
i_peak = 1.5           # A
frequency = 2.0e9      # Hz
v_breakdown = 120.0    # V
c_out = 1.2e-12        # F
q_third = 30.0         # quality factor of the third-harmonic resonance
r_on_cold = 1.2        # ohm at t_cold
t_cold = 298.0         # K
r_on_exponent = 1.8    # on-resistance grows as temperature to this power
t_base = 353.0         # K
r_thermal = 8.0        # K/W
r2 = 1.0               # ohm, imperfect second-harmonic short
loss_db = 0.3          # output network loss
gain_db = 15.0         # power gain up to the drain

# Maximally flat voltage from its defining conditions
x, a1, a3 = sp.symbols('x a1 a3', real=True)
v_sym = 1 - a1*sp.cos(x) + a3*sp.cos(3*x)
flat = sp.solve([v_sym.subs(x, 0), sp.diff(v_sym, x, 2).subs(x, 0)],
                [a1, a3], dict=True)[0]
assert flat[a1] == sp.Rational(9, 8) and flat[a3] == sp.Rational(1, 8)
v_flat_sym = v_sym.subs(flat)
taylor = sp.series(v_flat_sym, x, 0, 6).removeO()
assert sp.simplify(taylor - sp.Rational(3, 8)*x**4) == 0
v1 = float(flat[a1])*v_dc
v3 = float(flat[a3])*v_dc
v = v_dc - v1*np.cos(theta) + v3*np.cos(3*theta)
cosine = np.cos(theta)
assert np.allclose(v, v_dc*(1 - cosine)**2*(2 + cosine)/2, atol=1e-11)
assert v.min() > -1e-11
assert abs(v.max() - 2*v_dc) < 1e-10

# Half-sine current: averages against closed forms
i = i_peak*np.maximum(cosine, 0)
i_dc, i1, i2, i3 = np.mean(i), harmonic(i, 1), harmonic(i, 2), harmonic(i, 3)
assert abs(i_dc - i_peak/np.pi) < 1e-7
assert abs(i1 - i_peak/2) < 1e-7
assert abs(i2 - 2*i_peak/(3*np.pi)) < 1e-7
assert abs(i3) < 1e-7

# Efficiency from the heat in the transistor, against the closed form
p_dc = v_dc*i_dc
p_heat = np.mean(v*i)
p_out = v1*i1/2
eta_heat = 1 - p_heat/p_dc
eta_ideal = 9*np.pi/32
assert abs(eta_heat - eta_ideal) < 1e-7
assert abs(p_out/p_dc - eta_ideal) < 1e-7

# Largest fundamental over every non-negative third-harmonic voltage.
# The linear program fixes V1 sharply, but V3 only to within its phase step.
phase = np.linspace(0, np.pi, 1201)
search = linprog([-1, 0],
                 A_ub=np.column_stack([np.cos(phase), -np.cos(3*phase)]),
                 b_ub=np.ones(phase.size), bounds=[(None, None)]*2,
                 method='highs')
assert search.success
v1_best = search.x[0]
assert abs(v1_best - 2/np.sqrt(3)) < 1e-6
# The ratio V3/V1 comes from minimizing the depth of the voltage dip per
# unit of fundamental, on the fine phase grid.
cosine_third = np.cos(3*theta)
dip = minimize_scalar(lambda ratio: np.max(cosine - ratio*cosine_third),
                      bounds=(0, 0.5), method='bounded',
                      options={'xatol': 1e-7})
ratio_best = dip.x
assert abs(ratio_best - 1/6) < 1e-4
assert abs(1/dip.fun - v1_best) < 1e-6
eta_best = v1_best*i1/(2*i_dc)
assert abs(eta_best - np.pi/(2*np.sqrt(3))) < 1e-6
search_sine = linprog([-1], A_ub=np.cos(phase)[:, None],
                      b_ub=np.ones(phase.size), bounds=[(None, None)],
                      method='highs')
eta_sine = search_sine.x[0]*i1/(2*i_dc)
assert abs(eta_sine - np.pi/4) < 1e-6

# Third-harmonic current: sign, size, and approach to the half-sine limit
for degrees in (70, 89, 91, 110, 140):
    phi = np.radians(degrees)
    wave = truncated_cosine(phi, i_peak)
    measured = harmonic(wave, 3)
    assert abs(measured - third_harmonic_formula(phi, i_peak)) < 1e-7
    assert (measured < 0) == (degrees > 90)
    assert abs(harmonic(wave, 1)/np.mean(wave)
               - current_ratio_formula(phi)) < 1e-6
limit_rows = []
for degrees in (95.0, 91.0, 90.1):
    wave = truncated_cosine(np.radians(degrees), i_peak)
    supply = v_dc*np.mean(wave)
    p_first = v1*harmonic(wave, 1)/2
    r3_needed = -v3/harmonic(wave, 3)
    p_third = v3**2/(2*r3_needed)
    assert abs(supply - np.mean(v*wave) - p_first - p_third) < 1e-9
    limit_rows.append((degrees, r3_needed, p_first/supply, p_third))
errors = [abs(row[2] - eta_ideal) for row in limit_rows]
assert errors[0] > errors[1] > errors[2] and errors[2] < 1e-3
assert limit_rows[0][1] < limit_rows[1][1] < limit_rows[2][1]
assert limit_rows[0][3] > limit_rows[1][3] > limit_rows[2][3]

# Bias needed when the third-harmonic resonance has finite quality factor,
# for a truncated-cosine current that ignores the knee. A real knee, a curved
# transconductance or a soft threshold changes this bias. The resistance r3
# assumes that c_out and a single inductor store all the resonant energy.
x_first = 1/(2*np.pi*frequency*c_out)
x_third = x_first/3
r3 = q_third*x_third
phi_bias = brentq(lambda p: -r3*third_harmonic_formula(p, i_peak) - v3,
                  np.pi/2, np.radians(110))
wave_bias = truncated_cosine(phi_bias, i_peak)
assert abs(-r3*harmonic(wave_bias, 3) - v3) < 1e-4
i_quiescent = -i_peak*np.cos(phi_bias)/(1 - np.cos(phi_bias))
eta_bias = v1*harmonic(wave_bias, 1)/(2*v_dc*np.mean(wave_bias))

# Knee and second-harmonic resistance at the self-consistent temperature.
# The ratio V3/V1 stays at 1/9, the loads are retuned to the smaller swing,
# and heating by the drive power is neglected.
shape = (9*np.cos(theta) - np.cos(3*theta))/8
usable = shape > 0.01
ripple = r2*i2*np.cos(2*theta)
t_channel = t_base
for _ in range(100):
    r_on = r_on_cold*(t_channel/t_cold)**r_on_exponent
    room = v_dc - ripple - r_on*i
    swing = np.min(room[usable]/shape[usable])
    v_real = v_dc - swing*shape - ripple
    heat_real = np.mean(v_real*i)
    t_new = t_base + r_thermal*heat_real
    change = abs(t_new - t_channel)
    t_channel = t_new
assert change < 1e-9
assert np.min(v_real - r_on*i) > -1e-9
p_second = r2*i2**2/2
eta_real = (p_dc - heat_real - p_second)/p_dc
eta_real_formula = eta_ideal*(1 - (r_on*i_peak + r2*i2)/v_dc)
assert abs(eta_real - eta_real_formula) < 1e-7
transmission = 10**(-loss_db/10)
eta_delivered = eta_real*transmission
eta_added = eta_real*(transmission - 10**(-gain_db/10))

print(f"supply voltage: {v_dc:.1f} V")
print(f"peak drain current: {i_peak:.2f} A")
print(f"frequency: {frequency/1e9:.1f} GHz")
print(f"dc current: {i_dc:.4f} A")
print(f"fundamental current: {i1:.4f} A")
print(f"second-harmonic current: {i2:.4f} A")
print(f"fundamental voltage V1: {v1:.2f} V")
print(f"third-harmonic voltage V3: {v3:.2f} V")
print(f"peak drain voltage: {v.max():.1f} V")
print(f"fundamental load resistance: {v1/i1:.2f} ohm")
print(f"dc power: {p_dc:.3f} W")
print(f"fundamental output power: {p_out:.3f} W")
print(f"transistor heat: {p_heat:.3f} W")
print(f"ideal efficiency, from heat: {100*eta_heat:.2f} %")
print(f"ideal efficiency, 9 pi/32: {100*eta_ideal:.2f} %")
print(f"efficiency without third harmonic: {100*eta_sine:.2f} %")
print(f"best V1/Vdc, third harmonic only: {v1_best:.4f}")
print(f"best V3/V1: {ratio_best:.4f}")
print(f"best efficiency, third harmonic only: {100*eta_best:.2f} %")
for degrees, resistance, efficiency, power in limit_rows:
    print(f"phi {degrees:.1f} deg: R3 {resistance:.0f} ohm, "
          f"eta {100*efficiency:.2f} %, P3 {1000*power:.2f} mW")
print(f"rough breakdown voltage: {v_breakdown:.0f} V")
print(f"breakdown / ideal peak voltage: {v_breakdown/v.max():.2f}")
print(f"output capacitance: {c_out*1e12:.1f} pF")
print(f"its reactance at fundamental: {x_first:.1f} ohm")
print(f"its reactance at third harmonic: {x_third:.1f} ohm")
print(f"third-harmonic quality factor: {q_third:.0f}")
print(f"resonant third-harmonic resistance: {r3:.0f} ohm")
print(f"third-harmonic current needed: {1000*v3/r3:.2f} mA")
print(f"half conduction angle needed: {np.degrees(phi_bias):.2f} deg")
print(f"quiescent current needed: {1000*i_quiescent:.1f} mA")
print(f"efficiency at this bias, no knee: {100*eta_bias:.2f} %")
print(f"on-resistance at {t_cold:.0f} K: {r_on_cold:.2f} ohm")
print(f"on-resistance temperature exponent: {r_on_exponent:.1f}")
print(f"base temperature: {t_base:.0f} K")
print(f"thermal resistance: {r_thermal:.1f} K/W")
print(f"channel temperature: {t_channel:.1f} K")
print(f"hot on-resistance: {r_on:.3f} ohm")
print(f"knee voltage at peak current: {r_on*i_peak:.3f} V")
print(f"second-harmonic resistance: {r2:.1f} ohm")
print(f"second-harmonic voltage: {r2*i2:.3f} V")
print(f"second-harmonic power loss: {1000*p_second:.1f} mW")
print(f"available voltage swing: {swing:.3f} V")
print(f"transistor heat with knee: {heat_real:.3f} W")
print(f"output power with knee: {eta_real*p_dc:.3f} W")
print(f"drain efficiency with knee and R2: {100*eta_real:.2f} %")
print(f"output network loss: {loss_db:.1f} dB")
print(f"efficiency after network loss: {100*eta_delivered:.2f} %")
print(f"power gain up to drain: {gain_db:.1f} dB")
print(f"power-added efficiency after loss: {100*eta_added:.2f} %")
print("checks complete")
```

Running it gives:

```
supply voltage: 28.0 V
peak drain current: 1.50 A
frequency: 2.0 GHz
dc current: 0.4775 A
fundamental current: 0.7500 A
second-harmonic current: 0.3183 A
fundamental voltage V1: 31.50 V
third-harmonic voltage V3: 3.50 V
peak drain voltage: 56.0 V
fundamental load resistance: 42.00 ohm
dc power: 13.369 W
fundamental output power: 11.812 W
transistor heat: 1.557 W
ideal efficiency, from heat: 88.36 %
ideal efficiency, 9 pi/32: 88.36 %
efficiency without third harmonic: 78.54 %
best V1/Vdc, third harmonic only: 1.1547
best V3/V1: 0.1667
best efficiency, third harmonic only: 90.69 %
phi 95.0 deg: R3 139 ohm, eta 86.04 %, P3 44.15 mW
phi 91.0 deg: R3 641 ohm, eta 87.90 %, P3 9.55 mW
phi 90.1 deg: R3 6311 ohm, eta 88.31 %, P3 0.97 mW
rough breakdown voltage: 120 V
breakdown / ideal peak voltage: 2.14
output capacitance: 1.2 pF
its reactance at fundamental: 66.3 ohm
its reactance at third harmonic: 22.1 ohm
third-harmonic quality factor: 30
resonant third-harmonic resistance: 663 ohm
third-harmonic current needed: 5.28 mA
half conduction angle needed: 90.97 deg
quiescent current needed: 24.9 mA
efficiency at this bias, no knee: 87.91 %
on-resistance at 298 K: 1.20 ohm
on-resistance temperature exponent: 1.8
base temperature: 353 K
thermal resistance: 8.0 K/W
channel temperature: 375.3 K
hot on-resistance: 1.818 ohm
knee voltage at peak current: 2.727 V
second-harmonic resistance: 1.0 ohm
second-harmonic voltage: 0.318 V
second-harmonic power loss: 50.7 mW
available voltage swing: 24.955 V
transistor heat with knee: 2.790 W
output power with knee: 10.528 W
drain efficiency with knee and R2: 78.75 %
output network loss: 0.3 dB
efficiency after network loss: 73.49 %
power gain up to drain: 15.0 dB
power-added efficiency after loss: 71.00 %
checks complete
```
